\section*{The densest packing of hard-disc ligands on a flat surface}

\section{Problem}

In atomic-layer deposition a precursor pulse leaves ligands on the surface, and the room they take up can stop further adsorption. Model each ligand as a hard disc of radius $r=0.20$~nm, roughly the size of a methyl group. The disc centres lie in a flat plane, the discs may touch but not overlap, and they may sit anywhere, with no preferred surface sites.

(a) What is the largest possible number of ligands per unit area, and which arrangement reaches it?

(b) What ceiling does this put on the growth per cycle of alumina from trimethylaluminium, Al(CH$_3$)$_3$, and water, if 5 OH groups per nm$^2$ react in each precursor pulse?

\section{A tempting solution}

Each ligand covers an area $\pi r^2$. Dividing the available area by the area of one ligand gives
\begin{equation}
n=\frac{1}{\pi r^2}=\frac{1}{\pi\,(0.20~\mathrm{nm})^2}=7.96~\mathrm{nm^{-2}}.
\label{wrong}
\end{equation}

\section{Where it fails}

Equation~\eqref{wrong} assumes that the discs cover the whole plane. Equal discs cannot do this without overlapping: where three of them meet, a gap is left. The gap is too small for another ligand, yet it belongs to the surface and must be counted. Equation~\eqref{wrong} is therefore an upper bound that no packing reaches.

Choosing a packing and counting its gaps is not enough either. On a square grid with neighbours $2r$ apart, each disc owns a square of area $4r^2$, so $n=1/(4r^2)=6.25~\mathrm{nm^{-2}}$. That density can be reached, but nothing shows that it is the largest. A full answer needs an arrangement and a proof that no other is denser.

\section{Solution of (a)}

\subsection{The hexagonal arrangement}

Let every disc touch six neighbours. The centres then form a lattice whose primitive cell is a rhombus with sides $2r$ and an angle of $60^\circ$. The cell holds one centre, since each of its four corners is shared among four cells. Its area is
\begin{equation}
A=(2r)^2\sin 60^\circ=4r^2\,\frac{\sqrt3}{2}=2\sqrt3\,r^2 ,
\end{equation}
so the density is
\begin{equation}
n_{\rm hex}=\frac1A=\frac{1}{2\sqrt3\,r^2}.
\label{hex}
\end{equation}
For $r=0.20$~nm, $A=2\sqrt3\times0.04~\mathrm{nm^2}=0.1386~\mathrm{nm^2}$ and
\begin{equation}
n_{\rm hex}=7.22~\mathrm{nm^{-2}}=7.22\times10^{14}~\mathrm{cm^{-2}}.
\end{equation}
The covered fraction is $\pi r^2 n_{\rm hex}=\pi/(2\sqrt3)=0.907$. This is the factor missing from the tempting solution: $7.96\times0.907=7.22$.

\subsection{No periodic packing is denser}

Take any packing that repeats periodically in two directions. If there is room for another disc, add it, together with its periodic copies. This raises the density, and it ends after finitely many steps because one period has a finite area. It is therefore enough to bound packings with no room left.

\emph{Cutting the plane into triangles.} The plane can be divided into triangles that have disc centres as corners and no centre inside any circumcircle (a Delaunay triangulation). To see this, lift each centre $(x,y)$ to the height $z=x^2+y^2$ and consider the lower side of the convex hull of the lifted points. A flat face of it lies in a plane $z=px+qy+s$, with no lifted point below. The condition for a point to lie below is $x^2+y^2<px+qy+s$, which describes the inside of a circle. The centres belonging to one face thus lie on a circle with no centre inside. Seen from above, the faces tile the plane with polygons. These are bounded, since a periodic set leaves no arbitrarily large empty circle. Polygons with more than three corners are cut along diagonals, in the same way in every period.

\emph{The circumradius.} Suppose a triangle had circumradius $R\ge2r$. Its circumcentre would be at least $2r$ from every disc centre, so another disc would fit there. No room is left, hence $R<2r$.

\emph{The angles.} Let $\alpha$ be the smallest angle of a triangle and $a$ the side opposite, which is the shortest side. This side is a chord seen from the circumcentre under the angle $2\alpha$, so $a=2R\sin\alpha$. Since the discs do not overlap, $a\ge2r$, and
\begin{equation}
\sin\alpha=\frac{a}{2R}>\frac{2r}{2(2r)}=\frac12 ,
\qquad\text{so}\qquad \alpha>30^\circ .
\end{equation}
The two smaller angles together exceed $60^\circ$, so the largest angle $\gamma$ is below $120^\circ$. It is also at least $60^\circ$, because the three angles add up to $180^\circ$. Between these limits $\sin\gamma\ge\sqrt3/2$.

\emph{The area.} The sides $b$ and $c$ that enclose $\gamma$ are each at least $2r$, so
\begin{equation}
A_\triangle=\tfrac12\,bc\sin\gamma\;\ge\;\tfrac12(2r)^2\,\frac{\sqrt3}{2}=\sqrt3\,r^2 .
\label{tri}
\end{equation}

\emph{Triangles per disc.} Let one period contain $V$ centres and $F$ triangles. The angles of each triangle sum to $\pi$, and those around each centre sum to $2\pi$. Adding up all angles in both ways gives $\pi F=2\pi V$, so $F=2V$. Each disc accounts for two triangles, and the area per disc is at least $2\sqrt3\,r^2$. Therefore
\begin{equation}
n\le n_{\max}=\frac{1}{2\sqrt3\,r^2}=n_{\rm hex}.
\label{max}
\end{equation}
Equality requires $b=c=2r$ and $\gamma=60^\circ$ in every triangle. All triangles are then equilateral with side $2r$, which is the hexagonal arrangement.

Filling the holes first is essential. A triangle with two sides $2r$ enclosing $150^\circ$ has area $\frac12(2r)^2\sin150^\circ=r^2$, below the bound~\eqref{tri}. Its smallest angle is $15^\circ$, so $R=2r/(2\sin15^\circ)=3.9\,r$, and there is room for another disc at its circumcentre.

The inequalities were tested on three random packings in periodic squares of side 16~nm, with all holes filled. The largest angle found was $118.8^\circ$, and the smallest triangle had 1.017 times the area $\sqrt3\,r^2$.

\subsection{Packings that do not repeat, and finite patches}

Let $N$ centres lie in a square of side $L$. Repeat the square with period $L+2r$ in both directions. Centres in different copies are then at least $2r$ apart, so the result is a periodic packing and \eqref{max} applies:
\begin{equation}
N\le n_{\max}(L+2r)^2=n_{\max}L^2\left(1+\frac{2r}{L}\right)^2 .
\label{patch}
\end{equation}
As $L\to\infty$ the last factor tends to 1, so the limit holds for packings without any period as well.

On a small patch the edge matters. For $L=10$~nm, $n_{\max}L^2=721.7$, while \eqref{patch} allows up to 780 centres. Hexagonal rows starting along one edge are $\sqrt3\,r=0.346$~nm apart, so 29 rows fit. They hold 26 and 25 centres in turn, which makes $15\times26+14\times25=740$. This exceeds 721.7 without contradiction, because discs centred on the edge stick out of the square. If whole discs must lie inside, the centres are confined to a square of side $L-2r$, and \eqref{patch} gives $N\le n_{\max}L^2$.

\section{Solution of (b)}

Let $n_{\rm Al}$ be the number of aluminium atoms added per area in one precursor pulse, $h$ the number of OH groups that react, and $m$ the number of methyls left on the surface. Assume that every aluminium atom arrives with three methyls, and that a methyl leaves only as methane, taking the hydrogen of one OH group. Counting methyls gives
\begin{equation}
3n_{\rm Al}=h+m .
\label{balance}
\end{equation}
The water pulse must supply $m$ hydrogens to remove the remaining methyls and $h$ to restore the OH groups. That takes $(h+m)/2=\frac32n_{\rm Al}$ water molecules, so the film gains three oxygen atoms for every two aluminium atoms, as Al$_2$O$_3$ requires.

With $h$ held at $5~\mathrm{nm^{-2}}$, the geometric limit $m\le n_{\max}$ gives
\begin{equation}
n_{\rm Al}\le\frac{5.0+7.22}{3}~\mathrm{nm^{-2}}=4.07~\mathrm{nm^{-2}} .
\end{equation}
To convert this to a thickness, take a film density $\rho=3.0~\mathrm{g/cm^3}$, a rough typical value, and the molar mass $M=101.96~\mathrm{g/mol}$. Each formula unit holds two aluminium atoms, so their number density is $2\rho N_A/M=35.4~\mathrm{nm^{-3}}$. In this model of separate discs, the growth per cycle is then at most
\begin{equation}
\frac{4.07~\mathrm{nm^{-2}}}{35.4~\mathrm{nm^{-3}}}=0.115~\mathrm{nm}.
\end{equation}

\section{How far the limit can be trusted}

\emph{Random placement.} A periodic packing reaches $n_{\max}$ only if it is hexagonal. Suppose instead that discs land at random, stay where they land, and are rejected if they overlap an earlier one. In the three random packings above, 900\,000 positions were tried in each, and the few remaining holes were then filled. The holes held about 2\,\% of the discs. The mean density was $4.36~\mathrm{nm^{-2}}$, or 60\,\% of the limit; the last digit shifts by 0.01 to 0.02 with the box size and the random sample. With the same $h$, equation~\eqref{balance} then gives a growth of 0.088~nm per cycle.

\emph{Radius.} A methyl group has no sharp edge, and $n_{\max}\propto r^{-2}$. The limit is $8.00~\mathrm{nm^{-2}}$ for $r=0.19$~nm and $6.55~\mathrm{nm^{-2}}$ for $r=0.21$~nm. An uncertainty of 0.01~nm thus moves it by about 10\,\%, or $0.7~\mathrm{nm^{-2}}$, so for real methyls the decimals of 7.22 carry no meaning, and even the 7 is uncertain.

\emph{Methyls on the same atom.} Two methyls bonded to one aluminium atom can be closer than $2r$, which breaks the hard-disc assumption. With a bond length of 0.196~nm and a C--Al--C angle of $120^\circ$, both rough, their distance is $c=2\times0.196~\mathrm{nm}\times\sin60^\circ=0.339$~nm instead of 0.40~nm. Lay such pairs flat and end to end in rows, with period $c+2r$, and shift each row by $c/2$ against the one before. The smallest sideways offset between discs in adjacent rows is then $c/2$, so the rows can be $\sqrt{(2r)^2-(c/2)^2}$ apart. The methyl density is
\begin{equation}
\frac{2}{(c+2r)\sqrt{4r^2-c^2/4}}=7.47~\mathrm{nm^{-2}},
\end{equation}
which is 3.5\,\% above $n_{\max}$. Tilting the pairs does better. Take rows of touching discs with spacing $2r$, and bond each disc to a partner in the next row, at distance $c$ from it and $2r$ from the partner's neighbour. These two rows are $(c/2r)\sqrt{4r^2-c^2/4}=0.307$~nm apart, and the next double row follows at $\sqrt3\,r=0.346$~nm. The density is $2/[0.40\times(0.307+0.346)]~\mathrm{nm^{-2}}\approx7.65~\mathrm{nm^{-2}}$, 6\,\% above $n_{\max}$, and used in \eqref{balance} it would give 0.119~nm per cycle. It is not proved here that no arrangement of pairs is denser still. This matters for part (b): at the ceiling found there, $7.22/4.07=1.8$ methyls remain per aluminium atom, so most of them share an atom with another. The growth of 0.115~nm is therefore a limit of the separate-disc model, not a strict bound for real methyls.

\emph{Roughness.} Take a surface with a sinusoidal corrugation in one direction, of amplitude 0.3~nm and period 10~nm. Its greatest slope is $s=2\pi\times0.3/10=0.19$. The ratio of true to projected area is the mean of $\sqrt{1+s^2\cos^2 t}$ over one period of $t$, which for small $s$ is close to $1+s^2/4$. The true area is thus about 0.9\,\% larger than the projection. If the density per true area is unchanged, the limit per projected area rises by the same small fraction.

\emph{The real process.} Alumina grown from trimethylaluminium and water gains roughly 0.1~nm per cycle, a figure that depends on temperature, as does $h$. The ceiling moves with $h$: at the same film density it is 0.096~nm for $h=3~\mathrm{nm^{-2}}$ and 0.134~nm for $h=7~\mathrm{nm^{-2}}$. With the inputs chosen here, this lies between the 0.088~nm of random placement and the ceiling of 0.115~nm. The agreement does not show which picture is right, because $h$ and the film density are both rough inputs. With a density of $2.5~\mathrm{g/cm^3}$ and the same $h$, for example, random placement would already give 0.106~nm. Of the effects sized here, the lack of order moves the ligand density most, by 40\,\% downwards. If reactive sites are scarce, adsorption can also stop well before the ligands are crowded. The value of about $7.2~\mathrm{nm^{-2}}$ is thus a ceiling for separate hard discs on a flat surface, not a prediction of the coverage. The computed values are collected in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
ligand radius: 0.20 nm
centre distance at contact: 0.40 nm
area per ligand, hexagonal: 0.1386 nm^2
density limit: 7.217 per nm^2
density limit: 7.22e+14 per cm^2
density from counting hexagonal centres: 7.217 per nm^2
square packing, formula: 6.250 per nm^2
square packing, counted: 6.249 per nm^2
covered fraction, formula: 0.9069
covered fraction, grid: 0.9072
least triangle area allowed: 0.0693 nm^2
random packings, least area / bound: 1.017
random packings, largest angle: 118.8 deg
random packings, largest circumradius: 0.400 nm
jittered layer, least area / bound: 1.025
jittered layer, density: 6.672 per nm^2
patch side: 10 nm
patch, limit times area: 721.7 ligands
patch, centres counted: 740 ligands
patch, upper bound with edge: 780.6 ligands
reacted OH (rough input): 5.0 per nm^2
film density (rough input): 3.0 g/cm^3
molar mass of Al2O3: 101.96 g/mol
Al ceiling per cycle: 4.07 per nm^2
Al tally on 100 nm^2: 407 atoms
Al number density in film: 35.4 per nm^3
growth ceiling per cycle: 0.115 nm
random placement, density: 4.36 per nm^2
random placement, share of limit: 0.60
random placement, covered fraction: 0.548
random placement, growth per cycle: 0.088 nm
limit for radius 0.19 nm: 8.00 per nm^2
limit for radius 0.21 nm: 6.55 per nm^2
corrugation amplitude: 0.3 nm
corrugation period: 10 nm
corrugation, added true area: 0.88 %
Al-C bond length (rough input): 0.196 nm
C-Al-C angle (rough input): 120 deg
methyl distance on one Al: 0.339 nm
row packing of bonded pairs: 7.47 methyl per nm^2
bonded pairs, excess over limit: 3.5 %
\end{verbatim}
